# Crystal truncation rods of a coherent silicide film on silicon: a program that tests the result

```python
# Result under test: kinematic rod intensity of N coherent film layers on a
# semi-infinite crystal, per surface cell, in electrons squared:
#   I = A^2/(4 ss^2) + B^2 sin(X)^2/sf^2 - A B sin(X) sin(Q.Delta + X)/(ss sf)
# ss = sin(psi_s/2), sf = sin(psi_f/2), X = N psi_f/2, psi = Q.T (T: layer
# translation), A and B: real structure factors of one silicon bilayer and one
# Si-Co-Si triple layer about their inversion centres, Delta: extra vector
# between the two centres at the interface beyond (T_s + T_f)/2.
# b is the vertical Si-Si bond length across the interface. Lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import minimize_scalar
from pyscf import gto, scf

pi = np.pi
R_E = const.physical_constants["classical electron radius"][0] * 1e9
BOHR = const.physical_constants["Bohr radius"][0] * 1e9

# ---------- inputs: rough typical values for CoSi2 on Si(111) ----------
A_SI, A_FILM, POISSON = 0.5431, 0.5365, 1.0 / 3.0
N_LAYERS, BOND = 8, 0.225
PHOTON_KEV = 12.0
WAVELENGTH = const.h * const.c / (PHOTON_KEV * 1e3 * const.e) * 1e9
D_S = A_SI / np.sqrt(3)
STRAIN_PAR = A_SI / A_FILM - 1
STRAIN_PERP = -2 * POISSON / (1 - POISSON) * STRAIN_PAR
D_F = A_FILM / np.sqrt(3) * (1 + STRAIN_PERP)
SIDE = A_SI / np.sqrt(2)
A1 = SIDE * np.array([1.0, 0.0])
A2 = SIDE * np.array([0.5, np.sqrt(3) / 2])
CELL = A1[0] * A2[1] - A1[1] * A2[0]
SHIFT = (A1 + A2) / 3                      # lateral step of the ABC stacking
G10 = 2 * pi * np.linalg.inv(np.array([A1, A2]))[:, 0]


# ---------- atomic form factors from spherical Hartree-Fock atoms ----------
# The Co density is that of 3d9 4s0, not of the free atom's 3d7 4s2 ground state.
def form_factor(symbol, spin):
    mol = gto.M(atom=symbol + " 0 0 0", basis="def2-tzvp", spin=spin, verbose=0)
    dm = np.asarray(scf.hf.init_guess_by_atom(mol))
    if dm.ndim == 3:
        dm = dm.sum(axis=0)
    x = np.linspace(np.log(1e-5), np.log(30.0), 3000)
    r = np.exp(x)

    def density(direction):
        ao = mol.eval_gto("GTOval_sph", np.outer(r, direction))
        return np.einsum("gi,gi->g", ao @ dm, ao)

    rho = density(np.array([0.0, 0.0, 1.0]))
    other = density(np.array([1.0, 2.0, 2.0]) / 3)
    assert np.max(np.abs(rho - other) * r**2) < 1e-5   # spherical density
    q = np.linspace(0, 110, 331)
    kernel = np.sinc(np.outer(q * BOHR, r) / pi)
    f = np.trapezoid(kernel * (4 * pi * r**3 * rho), x, axis=1) \
        if hasattr(np, "trapezoid") else \
        np.trapz(kernel * (4 * pi * r**3 * rho), x, axis=1)
    assert abs(f[0] - mol.nelectron) < 1e-3            # all electrons found
    return CubicSpline(q, f)


F_SI = form_factor("Si", 2)
F_CO = form_factor("Co", 3)


# ---------- derived closed form ----------
def closed_parts(q, bond, g=np.zeros(2), twin=1, n=N_LAYERS, d_f=D_F):
    size = np.sqrt(q**2 + g @ g)
    gt = g @ SHIFT
    psi_s, psi_f = gt + q * D_S, twin * gt + q * d_f
    a = 2 * F_SI(size) * np.cos(gt / 2 + q * D_S / 8)
    b = F_CO(size) + 2 * F_SI(size) * np.cos(twin * gt + q * d_f / 4)
    delta = bond - 3 * D_S / 8 - d_f / 4
    phase = twin * gt / 2 + q * delta
    ss, sf, x = np.sin(psi_s / 2), np.sin(psi_f / 2), n * psi_f / 2
    strength = -a * b * np.sin(x) / (ss * sf)
    return (a**2 / (4 * ss**2), b**2 * np.sin(x)**2 / sf**2,
            strength * np.sin(phase + x), strength, x, phase)


def closed(q, bond, **kw):
    return sum(closed_parts(q, bond, **kw)[:3])


# ---------- explicit sum over atoms, extrapolated to zero absorption ----------
def atom_sum(q, bond, g=np.zeros(2), twin=1):
    q = np.atleast_1d(q)
    size = np.sqrt(q**2 + g @ g)
    depth = np.arange(20000)
    weight = 2 * np.exp(-1e-3 * depth) - np.exp(-2e-3 * depth)
    total = np.zeros(len(q), complex)
    for side, z in ((0 * SHIFT, 0.0), (SHIFT, D_S / 4)):
        lateral = g @ side - depth * (g @ SHIFT)
        phase = lateral[:, None] + np.outer(z - depth * D_S, q)
        total += F_SI(size) * (weight @ np.exp(1j * phase))
    step = twin * SHIFT
    for m in range(N_LAYERS):
        for k, f in enumerate((F_SI, F_CO, F_SI)):
            side = SHIFT + (m + k) * step
            z = D_S / 4 + bond + m * D_F + k * D_F / 4
            total += f(size) * np.exp(1j * (g @ side + q * z))
    return np.abs(total)**2


def q_of(ell):
    return 2 * pi * np.asarray(ell) / D_S


worst = 0.0
for g in (np.zeros(2), G10):
    for twin in (1, -1):
        q = q_of(np.linspace(0.43, 3.77, 60))
        q = q[np.abs(np.sin((g @ SHIFT + q * D_S) / 2)) > 0.15]
        ratio = closed(q, BOND, g=g, twin=twin) / atom_sum(q, BOND, g, twin)
        worst = max(worst, np.max(np.abs(ratio - 1)))
assert worst < 1e-3

# A film that merely continues the silicon must leave the bare rod unchanged.
q = q_of(np.array([0.6, 1.4, 2.7]))
bilayer = 2 * F_SI(q) * np.cos(q * D_S / 8)
heights = np.arange(1, N_LAYERS + 1)
bare = bilayer / (1 - np.exp(-1j * q * D_S))
thicker = bare + bilayer * np.exp(1j * np.outer(heights, q * D_S)).sum(axis=0)
assert np.allclose(np.abs(thicker), np.abs(bare), rtol=1e-10)


# ---------- flux factor: angular integral over a finite illuminated patch ----
def patch_test():
    k = 2 * pi / WAVELENGTH
    alpha_in = 0.4
    k_in = -k * np.cos(alpha_in) * G10 / np.linalg.norm(G10)
    k_out = k_in + G10
    alpha_out = np.arccos(np.linalg.norm(k_out) / k)
    azimuth = np.arctan2(k_out[1], k_out[0])
    i, j = np.meshgrid(np.arange(-25, 26), np.arange(-25, 26))
    sites = i.reshape(-1, 1) * A1 + j.reshape(-1, 1) * A2
    width = 6 * SIDE
    w = np.exp(-np.sum(sites**2, axis=1) / (2 * width**2))
    u = np.linspace(-5, 5, 41)
    da = u / (width * k * np.sin(alpha_out))
    dp = u / (width * k * np.cos(alpha_out))
    al, ph = np.meshgrid(alpha_out + da, azimuth + dp, indexing="ij")
    out = k * np.cos(al)[..., None] * np.stack([np.cos(ph), np.sin(ph)], -1)
    transfer = (out - k_in).reshape(-1, 2)
    power = np.abs(np.exp(1j * transfer @ sites.T) @ w)**2
    integral = np.sum(power * np.cos(al).ravel()) * (da[1] - da[0]) * (dp[1] - dp[0])
    counted = integral / (np.sum(w**2) * CELL * np.sin(alpha_in))
    formula = (WAVELENGTH / CELL)**2 / (np.sin(alpha_in) * np.sin(alpha_out))
    return counted / formula


patch_ratio = patch_test()
assert abs(patch_ratio - 1) < 3e-3       # finite patch: small curvature error


def prefactor(q):
    return (4 * pi * R_E / (q * CELL))**2


# ---------- multiple scattering by lossless atomic sheets ----------
def dynamical(q, bond, scale=1.0):
    """Specular intensity divided by the kinematic flux factor."""
    unit = 4 * pi * R_E * scale / (q * CELL)

    def sheet(f, electrons, gap):
        forward = np.exp(-1j * unit * electrons)
        r = -1j * unit * f(q) * forward
        p = np.exp(1j * q * gap)
        m = np.empty((len(q), 2, 2), complex)
        m[:, 0, 0], m[:, 0, 1] = forward**2 * p, r
        m[:, 1, 0], m[:, 1, 1] = -r * p, 1
        return m

    period = sheet(F_SI, 14, D_S / 4) @ sheet(F_SI, 14, 3 * D_S / 4)
    vectors = np.linalg.eig(period)[1]
    with np.errstate(divide="ignore", invalid="ignore"):
        roots = vectors[:, 0, :] / vectors[:, 1, :]
    pick = np.argmin(np.abs(roots), axis=1)
    x = roots[np.arange(len(q)), pick]
    for layer in range(N_LAYERS):
        first_gap = bond if layer == 0 else D_F / 2
        for f, z, gap in ((F_SI, 14, first_gap), (F_CO, 27, D_F / 4),
                          (F_SI, 14, D_F / 4)):
            m = sheet(f, z, gap)
            x = (m[:, 0, 0] * x + m[:, 0, 1]) / (m[:, 1, 0] * x + m[:, 1, 1])
    return np.abs(x)**2 / unit**2


ell_fit = np.linspace(0.5, 3.8, 200)
ell_fit = ell_fit[np.abs(ell_fit - np.round(ell_fit)) > 0.1]
q_fit = q_of(ell_fit)
weak = dynamical(q_fit, BOND, 1e-3) / closed(q_fit, BOND)
assert np.max(np.abs(weak - 1)) < 1e-3

# ---------- sensitivity, blind point and inversion ----------
ELLS = np.array([1.5, 2.6])
q_two = q_of(ELLS)
sub, film, cross, strength, x_two, phase_two = closed_parts(q_two, BOND)
total = sub + film + cross
slope = q_two * strength * np.cos(phase_two + x_two)
h = 1e-5
numeric = (atom_sum(q_two, BOND + h) - atom_sum(q_two, BOND - h)) / (2 * h)
assert np.allclose(slope, numeric, rtol=2e-3)
ell_blind = 12 * D_S / (N_LAYERS * D_F)
blind = atom_sum(q_of([ell_blind]), np.array(BOND)), \
    atom_sum(q_of([ell_blind]), np.array(BOND + 0.03))
assert abs(blind[0][0] / blind[1][0] - 1) < 1e-6

data = atom_sum(q_two, BOND)
candidates = []
for k in range(2):
    angle = np.arcsin(np.clip((data[k] - sub[k] - film[k]) / strength[k], -1, 1))
    found = []
    for branch in (angle, pi - angle):
        delta = (branch - x_two[k] + 2 * pi * np.arange(-5, 40)) / q_two[k]
        found.extend(delta + 3 * D_S / 8 + D_F / 4)
    found = np.sort(found)
    candidates.append(found[(found > 0.15) & (found < 0.35)])
gaps = np.abs(candidates[0][:, None] - candidates[1][None, :])
common = np.argwhere(gaps < 0.002)
assert len(common) == 1
recovered = candidates[0][common[0][0]]
assert abs(recovered - BOND) < 1e-4

# ---------- lateral coherence on the first off-specular rod ----------
cells = np.arange(1000)
overlap_strained = abs(np.mean(np.exp(2j * pi * cells)))
overlap_relaxed = abs(np.mean(np.exp(2j * pi * cells * A_FILM / A_SI)))
assert overlap_strained > 0.999 and overlap_relaxed < 0.05


# ---------- error in fitted bond caused by neglected effects ----------
def fitted_bond(intensity, d_f=D_F):
    def misfit(bond):
        return np.var(np.log(intensity / closed(q_fit, bond, d_f=d_f)))
    grid = BOND + np.linspace(-0.02, 0.02, 201)
    best = grid[np.argmin([misfit(b) for b in grid])]
    fit = minimize_scalar(misfit, bounds=(best - 3e-4, best + 3e-4),
                          method="bounded", options={"xatol": 1e-8})
    return fit.x


def modified(u_si=0.0, u_film=0.0, absorption=0.0, spread=0.0):
    q = q_fit
    s = 2 * F_SI(q) * np.cos(q * D_S / 8) / (1 - np.exp(-1j * q * D_S))
    layer = F_CO(q) + 1j * absorption + 2 * F_SI(q) * np.cos(q * D_F / 4)
    start = BOND + D_S / 8 + D_F / 4
    f = 0
    for n, share in ((N_LAYERS - 1, spread), (N_LAYERS, 1 - 2 * spread),
                     (N_LAYERS + 1, spread)):
        z = start + np.arange(n) * D_F
        f = f + share * layer * np.exp(1j * np.outer(z, q)).sum(axis=0)
    return np.abs(s * np.exp(-(q * u_si)**2 / 2)
                  + f * np.exp(-(q * u_film)**2 / 2))**2


clean = atom_sum(q_fit, BOND)
assert abs(fitted_bond(clean) - BOND) < 1e-5
U_SI, U_FILM, F_IMAG, SPREAD, D_ERROR = 0.008, 0.006, 2.0, 0.10, 0.001
effects = [
    ("multiple scattering and refraction", fitted_bond(dynamical(q_fit, BOND))),
    (f"thermal rms {U_SI} (Si), {U_FILM} nm (film)",
     fitted_bond(modified(u_si=U_SI, u_film=U_FILM))),
    (f"Co absorption term {F_IMAG} electrons (rough)",
     fitted_bond(modified(absorption=F_IMAG))),
    (f"{SPREAD:.0%} area each at N-1 and N+1, amplitudes added",
     fitted_bond(modified(spread=SPREAD))),
    (f"film spacing assumed {D_ERROR:.1%} too large",
     fitted_bond(clean, d_f=D_F * (1 + D_ERROR))),
]
for name, value in effects:
    assert abs(value - BOND) < 0.019, name       # minimum inside search range

# ---------- output ----------
bulk_bond = 0.75 * D_S
delta0 = BOND - 3 * D_S / 8 - D_F / 4
print(f"Lattice parameters Si, CoSi2 (rough): {A_SI}, {A_FILM} nm")
print(f"Poisson ratio (rough): {POISSON:.3f}; film layers N: {N_LAYERS}")
print(f"Film strain in plane, normal: {STRAIN_PAR:.5f}, {STRAIN_PERP:.5f}")
print(f"Layer spacings d_s, d_f: {D_S:.5f}, {D_F:.5f} nm")
print(f"Surface cell area: {CELL:.5f} nm^2")
print(f"Trial bond b, bulk Si bond: {BOND:.4f}, {bulk_bond:.4f} nm")
print(f"Extra separation delta: {delta0:.5f} nm")
print(f"N d_f, N d_f + delta: {N_LAYERS*D_F:.4f}, {N_LAYERS*D_F+delta0:.4f} nm")
print(f"Photon energy, wavelength: {PHOTON_KEV} keV, {WAVELENGTH:.5f} nm")
print("l = q d_s/(2 pi); intensities I in electrons^2 per surface cell")
dyn_two = dynamical(q_two, BOND)
for k, ell in enumerate(ELLS):
    q = q_two[k]
    a = 2 * F_SI(q) * np.cos(q * D_S / 8)
    b = F_CO(q) + 2 * F_SI(q) * np.cos(q * D_F / 4)
    theta = np.degrees(np.arcsin(q * WAVELENGTH / (4 * pi)))
    print(f"l={ell}: q = {q:.3f} nm^-1, incidence angle = {theta:.2f} deg")
    print(f"  f_Si, f_Co, A, B: {F_SI(q):.3f}, {F_CO(q):.3f}, {a:.3f}, {b:.3f} electrons")
    print(f"  substrate, film, cross: {sub[k]:.2f}, {film[k]:.2f}, {cross[k]:.2f}")
    print(f"  total I = {total[k]:.2f}; reflectivity = {prefactor(q)*total[k]:.3e}")
    print(f"  change of I per +0.001 nm in b: {100*slope[k]*1e-3/total[k]:.2f} %")
    print(f"  period of b ambiguity: {2*pi/q:.4f} nm")
    print("  b candidates in 0.15-0.35 nm: "
          + ", ".join(f"{c:.4f}" for c in candidates[k]))
    print(f"  multiple-scattering change of I: {100*(dyn_two[k]/total[k]-1):.3f} %")
print(f"Common bond length recovered: {recovered:.4f} nm")
print(f"Blind point l: {ell_blind:.4f}")
print("Rod: l, I(trial bond), I(bulk bond), I without cross term")
for ell in (0.5, 0.8, 1.2, 1.5, 1.8, 2.2, 2.6, 3.4):
    q = q_of(ell)
    parts = closed_parts(q, BOND)
    print(f"  {ell:.1f}  {sum(parts[:3]):9.2f}  {closed(q, bulk_bond):9.2f}"
          f"  {parts[0]+parts[1]:9.2f}")
print(f"Largest relative error, closed form vs atom sum: {worst:.1e}")
print(f"Flux factor, angular integral / formula: {patch_ratio:.5f}")
print(f"Lateral overlap over 1000 cells, relaxed film: {overlap_relaxed:.4f}")
print("Error in fitted b from neglected effects (digits depend on the l grid):")
for name, value in effects:
    print(f"  {name}: {value-BOND:+.5f} nm")
print("success")
```

Output:

```
Lattice parameters Si, CoSi2 (rough): 0.5431, 0.5365 nm
Poisson ratio (rough): 0.333; film layers N: 8
Film strain in plane, normal: 0.01230, -0.01230
Layer spacings d_s, d_f: 0.31356, 0.30594 nm
Surface cell area: 0.12772 nm^2
Trial bond b, bulk Si bond: 0.2250, 0.2352 nm
Extra separation delta: 0.03093 nm
N d_f, N d_f + delta: 2.4475, 2.4784 nm
Photon energy, wavelength: 12.0 keV, 0.10332 nm
l = q d_s/(2 pi); intensities I in electrons^2 per surface cell
l=1.5: q = 30.057 nm^-1, incidence angle = 14.31 deg
  f_Si, f_Co, A, B: 9.004, 20.035, 6.891, 8.052 electrons
  substrate, film, cross: 11.87, 41.34, 0.60
  total I = 53.81; reflectivity = 4.578e-09
  change of I per +0.001 nm in b: 2.47 %
  period of b ambiguity: 0.2090 nm
  b candidates in 0.15-0.35 nm: 0.2250, 0.3286
  multiple-scattering change of I: 0.268 %
l=2.6: q = 52.100 nm^-1, incidence angle = 25.36 deg
  f_Si, f_Co, A, B: 7.060, 14.204, -6.410, 4.813 electrons
  substrate, film, cross: 11.36, 14.98, 14.84
  total I = 41.17; reflectivity = 1.166e-09
  change of I per +0.001 nm in b: -2.71 %
  period of b ambiguity: 0.1206 nm
  b candidates in 0.15-0.35 nm: 0.1879, 0.2250, 0.3085, 0.3456
  multiple-scattering change of I: -0.144 %
Common bond length recovered: 0.2250 nm
Blind point l: 1.5374
Rod: l, I(trial bond), I(bulk bond), I without cross term
  0.5     312.50     343.88     311.11
  0.8     423.03     383.79    1450.43
  1.2     430.20     491.71     982.84
  1.5      53.81      67.11      53.21
  1.8       2.74       2.62       5.36
  2.2      11.00       9.73       5.92
  2.6      41.17      28.29      26.33
  3.4     290.48     211.61     423.12
Largest relative error, closed form vs atom sum: 5.5e-05
Flux factor, angular integral / formula: 1.00008
Lateral overlap over 1000 cells, relaxed film: 0.0121
Error in fitted b from neglected effects (digits depend on the l grid):
  multiple scattering and refraction: -0.00001 nm
  thermal rms 0.008 (Si), 0.006 nm (film): +0.00035 nm
  Co absorption term 2.0 electrons (rough): +0.00619 nm
  10% area each at N-1 and N+1, amplitudes added: -0.00127 nm
  film spacing assumed 0.1% too large: -0.00061 nm
success
```
